# Misfit dislocation spacing in relaxed Ge on Si(001): edge versus 60-degree: a numerical check

```python
# Result under test: a fully relaxed film on a (001) substrate needs, in each
# of two orthogonal misfit arrays, the mean dislocation spacing
#   S = m * a_s * a_f / (2*sqrt(2)*(a_f - a_s)),
# a_s, a_f: cubic lattice parameters of substrate (Si) and film (Ge), in nm;
# m: number of (220) planes ended by one line (edge: 2, 60-degree: 1).
# Misfit f = (a_f - a_s)/a_s. Lines of the array studied run along [110].
import itertools
import numpy as np
from scipy import constants

ROOT2 = np.sqrt(2.0)
a_s = constants.value("lattice parameter of silicon") * 1e9
a_f = 0.5658                       # rough typical room-temperature value
misfit = (a_f - a_s) / a_s


def spacing(m, sub, film):
    return m * sub * film / (2 * ROOT2 * (film - sub))


S_edge = spacing(2, a_s, a_f)
S_60 = spacing(1, a_s, a_f)

# --- Enumerate the shortest fcc lattice vectors and classify them ---
line = np.array([1, 1, 0]) / ROOT2
relief = np.array([1, -1, 0]) / ROOT2
normal = np.array([0, 0, 1.0])
half_steps = [np.array(v) for v in itertools.product(range(-2, 3), repeat=3)
              if sum(v) % 2 == 0 and any(v)]
shortest = min(v @ v for v in half_steps)
burgers = [v for v in half_steps if v @ v == shortest]   # units of a/2
assert len(burgers) == 12
classes = {0: [], 60: [], 90: []}
for v in burgers:
    cosine = abs(v @ line) / np.linalg.norm(v)
    angle = int(round(np.degrees(np.arccos(min(1.0, cosine)))))
    classes[angle].append(v)
assert [len(classes[k]) for k in (0, 60, 90)] == [2, 8, 2]
g220 = np.array([2, -2, 0])
assert all(abs(g220 @ v) / 2 == 2 for v in classes[90])
assert all(abs(g220 @ v) / 2 == 1 for v in classes[60])

# Glide-plane normals: {111} for 60-degree lines, (001) for edge lines
for v in classes[60]:
    n = np.abs(np.cross([1, 1, 0], v))
    assert n[0] == n[1] == n[2] > 0
for v in classes[90]:
    n = np.abs(np.cross([1, 1, 0], v))
    assert n[0] == n[1] == 0 and n[2] > 0

# Two 60-degree vectors can combine into one edge vector
v60 = np.array([1, 0, 1])
partner = np.array([0, -1, -1])
v90 = np.array([1, -1, 0])
assert any(np.array_equal(v60, v) for v in classes[60])
assert any(np.array_equal(partner, v) for v in classes[60])
assert any(np.array_equal(v60 + partner, v) for v in classes[90])


def components(v):
    """Relieving, interface-normal and screw parts of b in the film, nm."""
    return a_f / 2 * np.array([v @ relief, v @ normal, v @ line])


b_edge, b_60 = components(v90), components(v60)


# --- Match individual planes and locate every surplus substrate plane ---
def surplus_positions(d_sub, d_film, count=400000):
    nearest = np.rint(np.arange(count) * d_sub / d_film)
    return (np.flatnonzero(np.diff(nearest) == 0) + 1) * d_sub


def mean_gap(x):
    return (x[-1] - x[0]) / (len(x) - 1)


x220 = surplus_positions(a_s / (2 * ROOT2), a_f / (2 * ROOT2))
x110 = surplus_positions(a_s / ROOT2, a_f / ROOT2)
count_60, count_edge = mean_gap(x220), mean_gap(x110)
assert abs(count_60 / S_60 - 1) < 2e-5      # finite-row counting error
assert abs(count_edge / S_edge - 1) < 2e-5

# Mixed array: each line takes up one or two surplus (220) planes
rng = np.random.default_rng(4)
planes_taken = rng.choice([1, 2], size=8000, p=[0.1, 0.9])
ends = np.concatenate(([0], np.cumsum(planes_taken)))
mixed_count = mean_gap(x220[ends])
edge_share = np.mean(planes_taken == 2)
assert abs(mixed_count / (S_60 * (1 + edge_share)) - 1) < 1e-4
S_mixed = S_60 * 1.9

# --- Sum elastic displacement fields of a long dislocation array ---
nu = 0.27                          # rough Poisson ratio; jump is independent


def displacement(x, y, b, poisson):
    """x: relieving direction, y: interface normal, z: line direction."""
    k = 1 / (2 * (1 - poisson))
    r2 = x * x + y * y
    theta = np.arctan2(y, x)
    log_part = (1 - 2 * poisson) * k / 2 * np.log(r2)
    ratio = k / 2 * (x * x - y * y) / r2
    shear = k * x * y / r2
    ux = b[0] * (theta + shear) + b[1] * (log_part - ratio)
    uy = -b[0] * (log_part + ratio) + b[1] * (theta - shear)
    uz = b[2] * theta
    return np.array([ux, uy, uz]) / (2 * np.pi)


def distortion_jump(b, S, poisson):
    """Change of d(displacement)/dx from below to above the array."""
    x = 0.3 * S - S * np.arange(-20000, 20001)
    h = 1e-3 * S
    slopes = []
    for y in (3 * S, -3 * S):
        du = (displacement(x + h, y, b, poisson)
              - displacement(x - h, y, b, poisson))
        slopes.append(du.sum(axis=1) / (2 * h))
    return slopes[0] - slopes[1]


jump_edge = distortion_jump(b_edge, S_edge, nu)
jump_60 = distortion_jump(b_60, S_60, nu)
# Tolerance covers the truncated ends of the array
assert abs(abs(jump_edge[0]) / misfit - 1) < 1e-3
assert abs(abs(jump_60[0]) / misfit - 1) < 1e-3
assert np.allclose(jump_60, -b_60 / S_60, rtol=1e-3, atol=1e-7)
assert np.allclose(distortion_jump(b_60, S_60, 0.1), jump_60, rtol=1e-3)
# Normal and screw parts alone relieve no misfit
no_relief = distortion_jump(np.array([0, b_60[1], b_60[2]]), S_60, nu)
assert abs(no_relief[0]) < 1e-6 * misfit
tilt_deg = np.degrees(np.arctan(abs(jump_60[1])))

# --- Neglected effects: incomplete relaxation and cooling ---
relaxation = 0.95
a_partial = a_s + relaxation * (a_f - a_s)
partial_edge = spacing(2, a_s, a_partial)
partial_60 = spacing(1, a_s, a_partial)
partial_count = mean_gap(surplus_positions(a_s / ROOT2, a_partial / ROOT2))
assert abs(partial_count / partial_edge - 1) < 2e-5

T_growth, T_room = 873.0, 293.0
alpha_s, alpha_f = 3.7e-6, 6.8e-6  # rough mean coefficients over this range
dT = T_growth - T_room
hot_s, hot_f = a_s * (1 + alpha_s * dT), a_f * (1 + alpha_f * dT)
hot_edge = spacing(2, hot_s, hot_f)
repeats_fixed = hot_edge / (hot_s / ROOT2)
cooled_edge = repeats_fixed * a_s / ROOT2
cooled_60 = cooled_edge / 2
a_cooled = ROOT2 * cooled_edge / (repeats_fixed - 1)
tension = a_cooled / a_f - 1
assert abs(tension / ((alpha_f - alpha_s) * dT) - 1) < 0.01

mismatched_convention = (a_s / ROOT2) / misfit
repeats_si = S_edge / (a_s / ROOT2)
repeats_ge = S_edge / (a_f / ROOT2)
assert abs(repeats_si - repeats_ge - 1) < 1e-9

print(f"Si lattice parameter: {a_s:.4f} nm")
print(f"Ge lattice parameter (rough input): {a_f:.4f} nm")
print(f"Misfit f relative to Si: {100*misfit:.3f} %")
print(f"Burgers vector length in Ge: {np.linalg.norm(b_edge):.4f} nm")
print(f"Burgers vector length in Si: {a_s/ROOT2:.4f} nm")
print(f"Edge line, relieving component: {b_edge[0]:.4f} nm")
print(f"60-degree line, relieving component: {b_60[0]:.4f} nm")
print(f"60-degree line, normal component: {b_60[1]:.4f} nm")
print(f"60-degree line, screw component: {b_60[2]:.4f} nm")
print(f"(220) plane spacing in Si: {a_s/(2*ROOT2):.4f} nm")
print(f"(220) plane spacing in Ge: {a_f/(2*ROOT2):.4f} nm")
print(f"Edge spacing, formula: {S_edge:.3f} nm")
print(f"Edge spacing, plane matching: {count_edge:.3f} nm")
print(f"60-degree spacing, formula: {S_60:.3f} nm")
print(f"60-degree spacing, plane matching: {count_60:.3f} nm")
print(f"Si repeats per edge spacing: {repeats_si:.2f}")
print(f"Ge repeats per edge spacing: {repeats_ge:.2f}")
print(f"Edge spacing if Si Burgers vector is paired with f: "
      f"{mismatched_convention:.3f} nm")
print(f"Strain jump from summed edge fields: {100*abs(jump_edge[0]):.3f} %")
print(f"Strain jump from summed 60-degree fields: "
      f"{100*abs(jump_60[0]):.3f} %")
print(f"Line length per area, two edge arrays: {2e7/S_edge:.3e} cm/cm2")
print(f"Line length per area, two 60-degree arrays: {2e7/S_60:.3e} cm/cm2")
print(f"Tilt if all normal components agree (linear estimate at untilted spacing): {tilt_deg:.2f} degrees")
print(f"Mean spacing with 90 % edge, 10 % 60-degree: {S_mixed:.3f} nm")
print(f"Relaxation in partial case: {100*relaxation:.0f} %")
print(f"Partial case, edge spacing: {partial_edge:.3f} nm")
print(f"Partial case, 60-degree spacing: {partial_60:.3f} nm")
print(f"Growth temperature: {T_growth:.0f} K")
print(f"Room temperature: {T_room:.0f} K")
print(f"Mean expansion coefficient Si (rough input): {alpha_s:.1e} 1/K")
print(f"Mean expansion coefficient Ge (rough input): {alpha_f:.1e} 1/K")
print(f"Network fixed at growth, edge spacing after cooling: "
      f"{cooled_edge:.3f} nm")
print(f"Network fixed at growth, 60-degree spacing after cooling: "
      f"{cooled_60:.3f} nm")
print(f"Tensile strain of the cooled Ge film: {100*tension:.3f} %")
print("verified")
```

It prints:

```
Si lattice parameter: 0.5431 nm
Ge lattice parameter (rough input): 0.5658 nm
Misfit f relative to Si: 4.179 %
Burgers vector length in Ge: 0.4001 nm
Burgers vector length in Si: 0.3840 nm
Edge line, relieving component: 0.4001 nm
60-degree line, relieving component: 0.2000 nm
60-degree line, normal component: 0.2829 nm
60-degree line, screw component: 0.2000 nm
(220) plane spacing in Si: 0.1920 nm
(220) plane spacing in Ge: 0.2000 nm
Edge spacing, formula: 9.573 nm
Edge spacing, plane matching: 9.573 nm
60-degree spacing, formula: 4.786 nm
60-degree spacing, plane matching: 4.786 nm
Si repeats per edge spacing: 24.93
Ge repeats per edge spacing: 23.93
Edge spacing if Si Burgers vector is paired with f: 9.189 nm
Strain jump from summed edge fields: 4.179 %
Strain jump from summed 60-degree fields: 4.179 %
Line length per area, two edge arrays: 2.089e+06 cm/cm2
Line length per area, two 60-degree arrays: 4.178e+06 cm/cm2
Tilt if all normal components agree (linear estimate at untilted spacing): 3.38 degrees
Mean spacing with 90 % edge, 10 % 60-degree: 9.094 nm
Relaxation in partial case: 95 %
Partial case, edge spacing: 10.057 nm
Partial case, 60-degree spacing: 5.028 nm
Growth temperature: 873 K
Room temperature: 293 K
Mean expansion coefficient Si (rough input): 3.7e-06 1/K
Mean expansion coefficient Ge (rough input): 6.8e-06 1/K
Network fixed at growth, edge spacing after cooling: 9.180 nm
Network fixed at growth, 60-degree spacing after cooling: 4.590 nm
Tensile strain of the cooled Ge film: 0.179 %
verified
```
